# Trace, occupations and energy bound of the superposed atomic density matrix: verification in Python

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
# Result under test: the superposition-of-atomic-densities (SAD) matrix D has
# Tr(D S) = N, is not idempotent (D S D != 2 D), and has occupations above 2.
# The last property, not non-idempotency alone, removes the energy bound.
# System: N2, STO-3G. S overlap, h core Hamiltonian, eri Coulomb integrals,
# f atomic occupations, s overlap between orthonormal orbitals of the atoms.
import numpy as np
from scipy import constants
from scipy.linalg import block_diag, eigh
from pyscf import gto, scf, fci, dft

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
EV = constants.physical_constants["Hartree energy in eV"][0]
F_ATOM = np.array([2.0, 2.0, 1.0, 1.0, 1.0])   # 1s 2s 2px 2py 2pz
F = np.tile(F_ATOM, 2)


def integrals(mol):
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return h, mol.intor("int2e"), mol.energy_nuc()


def coulomb(eri, d):
    return np.einsum("pqrs,rs->pq", eri, d)


def exchange(eri, d):
    return np.einsum("prsq,rs->pq", eri, d)


def energy(ints, d_up, d_dn):
    """Hartree-Fock functional for any pair of spin density matrices."""
    h, eri, e_nuc = ints
    d = d_up + d_dn
    e = e_nuc + np.sum(h * d) + 0.5 * np.sum(d * coulomb(eri, d))
    for ds in (d_up, d_dn):
        e -= 0.5 * np.sum(ds * exchange(eri, ds))
    return e


def occupations(d, S):
    return eigh(S @ d @ S, S, eigvals_only=True)[::-1]


def setup(R):
    """Molecule, overlap, integrals, atomic orbitals T, SAD and spin parts."""
    mol = gto.M(atom=[["N", (0, 0, 0)], ["N", (0, 0, R / BOHR)]],
                unit="Bohr", basis="sto-3g", verbose=0)
    S = mol.intor("int1e_ovlp")
    t = np.linalg.inv(np.linalg.cholesky(S[:5, :5])).T   # Gram-Schmidt
    T = block_diag(t, t)
    D = T @ np.diag(F) @ T.T
    quartet_up, quartet_dn = np.ones(5), np.array([1.0, 1, 0, 0, 0])
    up = T @ np.diag(np.r_[quartet_up, quartet_dn]) @ T.T
    dn = T @ np.diag(np.r_[quartet_dn, quartet_up]) @ T.T
    return mol, S, integrals(mol), T, D, up, dn


def reference(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    e_rhf = mf.kernel()
    assert mf.converged
    e_fci = fci.FCI(mf).kernel()[0]
    assert 0 < e_rhf - e_fci < 1.0
    return mf, e_rhf, e_fci


R0 = 1.10
mol, S, ints, T, D, up, dn = setup(R0)
h, eri, e_nuc = ints
mf, e_rhf, e_fci = reference(mol)

# The minimal-basis atomic matrix against an actual atomic SCF calculation
D_scf = np.asarray(mf.get_init_guess(mol, "atom"))
assert np.allclose(D, D_scf, atol=1e-6)
assert np.allclose(up + dn, D, atol=1e-12)

# Trace: matrix expression against real-space integration of the density
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
ao = mol.eval_gto("GTOval_sph", grid.coords)
n_grid = np.sum(grid.weights * np.einsum("gp,pq,gq->g", ao, D, ao))
trace = np.trace(D @ S)
assert abs(trace - mol.nelectron) < 1e-10
assert abs(n_grid - trace) < 2e-3      # error of the atomic-centred grid

# Idempotency defect, and its separation into fractional and overlap parts
s = (T.T @ S @ T)[:5, 5:]
defect = np.trace(2 * D @ S - D @ S @ D @ S)
fractional = np.sum(F * (2 - F))
overlap_part = -2 * np.sum(np.outer(F_ATOM, F_ATOM) * s**2)
assert abs(defect - fractional - overlap_part) < 1e-10
residual = np.linalg.norm(T.T @ S @ (D @ S @ D - 2 * D) @ S @ T)
assert residual > 0.1

# Spectrum: full diagonalization against the symmetry-reduced formulas
occ = occupations(D, S)
sig = [0, 1, 4]
root = np.diag(np.sqrt(F_ATOM[sig]))
sP = s[np.ix_(sig, sig)] @ np.diag([1.0, 1.0, -1.0])
occ_g = np.linalg.eigvalsh(root @ (np.eye(3) + sP) @ root)[::-1]
occ_u = np.linalg.eigvalsh(root @ (np.eye(3) - sP) @ root)[::-1]
s_pi = s[2, 2]
reduced = np.r_[occ_g, occ_u, [1 + s_pi] * 2, [1 - s_pi] * 2]
assert np.allclose(np.sort(reduced), np.sort(occ), atol=1e-9)
assert occ[0] > 2 and occ[-1] > 0

# Energy decomposition: isolated atoms + electrostatics + cross exchange
atom = gto.M(atom="N", basis="sto-3g", spin=3, verbose=0)
atom_ints = integrals(atom)


def block(d, k):
    out = np.zeros_like(d)
    sl = slice(5 * k, 5 * k + 5)
    out[sl, sl] = d[sl, sl]
    return out


def parts(d_up, d_dn):
    atoms = sum(energy(atom_ints, d_up[q, q], d_dn[q, q])
                for q in (slice(0, 5), slice(5, 10)))
    dA, dB = block(d_up + d_dn, 0), block(d_up + d_dn, 1)
    es = e_nuc + np.sum(dA * coulomb(eri, dB))
    for d, k in ((dA, 1), (dB, 0)):
        with mol.with_rinv_origin(mol.atom_coord(k)):
            es -= mol.atom_charge(k) * np.sum(d * mol.intor("int1e_rinv"))
    x = -sum(np.sum(block(d, 0) * exchange(eri, block(d, 1)))
             for d in (d_up, d_dn))
    return atoms, es, x


e_sad = energy(ints, D / 2, D / 2)
e_split = energy(ints, up, dn)
p_sad, p_split = parts(D / 2, D / 2), parts(up, dn)
assert abs(sum(p_sad) - e_sad) < 1e-7
assert abs(sum(p_split) - e_split) < 1e-7
assert p_sad[2] < 0 and p_split[2] < 0

# Spin-split SAD: atomic blocks idempotent, whole matrix not, bound broken
for k in (0, 1):
    b = block(up, k)
    assert np.allclose(b @ S @ b, b, atol=1e-10)
occ_up = occupations(up, S)
assert occ_up[0] > 1
assert e_split < e_fci

# Same occupations in symmetrically orthogonalized orbitals: legal matrix
w, v = np.linalg.eigh(T.T @ S @ T)
C = T @ (v / np.sqrt(w)) @ v.T
D_legal = C @ np.diag(F) @ C.T
assert np.linalg.norm(D_legal @ S @ D_legal - 2 * D_legal) > 0.1
occ_legal = occupations(D_legal, S)
assert occ_legal[0] < 2 + 1e-9 and occ_legal[-1] > -1e-9
e_legal = energy(ints, D_legal / 2, D_legal / 2)

# Downhill transfer of occupation between pairs must end at a determinant
mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C, optimize=True)
J, K = np.einsum("iijj->ij", mo), np.einsum("ijij->ij", mo)
W = np.tile(J, (2, 2)) - np.kron(np.eye(2), K)
h_diag = np.tile(np.diag(C.T @ h @ C), 2)
n = np.tile(F / 2, 2)


def energy_occ(n):
    return e_nuc + n @ h_diag + 0.5 * n @ W @ n


assert abs(energy_occ(n) - e_legal) < 1e-8
assert W.min() > -1e-10
path = [energy_occ(n)]
while True:
    free = np.where((n > 1e-10) & (n < 1 - 1e-10))[0]
    if len(free) < 2:
        break
    g = (h_diag + W @ n)[free]
    order = np.argsort(g)
    i, j = free[order[0]], free[order[-1]]
    step = min(1 - n[i], n[j])
    n[i] += step
    n[j] -= step
    path.append(energy_occ(n))
assert np.allclose(n, np.round(n), atol=1e-9) and abs(n.sum() - 14) < 1e-9
assert np.all(np.diff(path) < 1e-9)
assert e_legal >= path[-1] >= e_fci

# One diagonalization of the Fock matrix restores idempotency and the bound
fock = h + coulomb(eri, D) - 0.5 * exchange(eri, D)
c_first = eigh(fock, S)[1][:, :7]
D1 = 2 * c_first @ c_first.T
assert np.allclose(D1 @ S @ D1, 2 * D1, atol=1e-9)
e_first = energy(ints, D1 / 2, D1 / 2)
assert e_first >= e_rhf - 1e-8

# Separated atoms: the fractional part of the defect survives alone
_, S_far, _, _, D_far, _, _ = setup(10.0)
defect_far = np.trace(2 * D_far @ S_far - D_far @ S_far @ D_far @ S_far)
assert abs(defect_far - fractional) < 1e-6

print(f"N2 STO-3G, bond length: {R0:.2f} angstrom")
print(f"Tr(DS): {trace:.6f} electrons; grid integral: {n_grid:.5f}")
names = ["1s", "2s", "2px", "2py", "2pz"]
for a, b in ((0, 0), (0, 1), (0, 4), (1, 1), (1, 4), (4, 4), (2, 2)):
    print(f"overlap <{names[a]} A|{names[b]} B>: {s[a, b]:.5f} (no unit)")
print("all SAD occupations (electrons):")
print("  " + " ".join(f"{x:.5f}" for x in occ[:5]))
print("  " + " ".join(f"{x:.5f}" for x in occ[5:]))
print("sigma_g (electrons): " + " ".join(f"{x:.5f}" for x in occ_g))
print("sigma_u (electrons): " + " ".join(f"{x:.5f}" for x in occ_u))
print(f"pi_u, twice: {1 + s_pi:.5f} electrons")
print(f"pi_g, twice: {1 - s_pi:.5f} electrons")
print(f"sum of excess above 2: {np.maximum(occ - 2, 0).sum():.5f} electrons")
print(f"Tr(2DS-DSDS): {defect:.5f} (no unit)")
print(f"  fractional part: {fractional:.5f}; overlap part: {overlap_part:.5f}")
print(f"  the same trace at 10 angstrom: {defect_far:.5f}")
print(f"norm of DSD-2D, atomic-orbital projection: {residual:.5f}")
print(f"largest spin-up occupation, spin-split SAD: {occ_up[0]:.5f}")
print(f"full CI energy: {e_fci * EV:.3f} eV = {e_fci:.6f} hartree")
print(f"RHF energy: {e_rhf * EV:.3f} eV")
print(f"spin-averaged SAD energy: {e_sad * EV:.3f} eV = {e_sad:.6f} hartree")
print(f"spin-split SAD energy: {e_split * EV:.3f} eV = {e_split:.6f} hartree")
for label, p in (("spin-averaged", p_sad), ("spin-split", p_split)):
    print(f"{label} parts (eV): atoms {p[0] * EV:.3f},")
    print(f"  electrostatic {p[1] * EV:.3f}, cross exchange {p[2] * EV:.3f}")
print("energies relative to full CI (eV):")
for label, e in (("RHF", e_rhf), ("spin-averaged SAD", e_sad),
                 ("spin-split SAD", e_split),
                 ("first diagonalized guess", e_first),
                 ("legal non-idempotent matrix", e_legal),
                 ("determinant reached from it", path[-1])):
    print(f"  {label}: {(e - e_fci) * EV:.3f}")
print(f"occupation transfers to reach the determinant: {len(path) - 1}")
print("scan: R (angstrom), largest occupation (electrons),")
print("  then averaged SAD, split SAD, RHF minus full CI (eV)")
for R in (0.80, 1.10, 1.50):
    m, S_R, ints_R, _, D_R, up_R, dn_R = setup(R)
    _, rhf_R, fci_R = reference(m)
    top = occupations(D_R, S_R)[0]
    assert top > 2
    gaps = [energy(ints_R, D_R / 2, D_R / 2) - fci_R,
            energy(ints_R, up_R, dn_R) - fci_R, rhf_R - fci_R]
    print(f"  {R:.2f} {top:.5f} " + " ".join(f"{x * EV:.3f}" for x in gaps))
print("OK")
```

Printed output:

```
N2 STO-3G, bond length: 1.10 angstrom
Tr(DS): 14.000000 electrons; grid integral: 14.00000
overlap <1s A|1s B>: 0.00001 (no unit)
overlap <1s A|2s B>: 0.05223 (no unit)
overlap <1s A|2pz B>: -0.08469 (no unit)
overlap <2s A|2s B>: 0.44629 (no unit)
overlap <2s A|2pz B>: -0.43283 (no unit)
overlap <2pz A|2pz B>: -0.31931 (no unit)
overlap <2px A|2px B>: 0.27914 (no unit)
all SAD occupations (electrons):
  3.11966 2.01466 1.99012 1.54178 1.27914
  1.27914 1.10212 0.72086 0.72086 0.23167
sigma_g (electrons): 3.11966 1.99012 1.10212
sigma_u (electrons): 2.01466 1.54178 0.23167
pi_u, twice: 1.27914 electrons
pi_g, twice: 0.72086 electrons
sum of excess above 2: 1.13432 electrons
Tr(2DS-DSDS): 2.29122 (no unit)
  fractional part: 6.00000; overlap part: -3.70878
  the same trace at 10 angstrom: 6.00000
norm of DSD-2D, atomic-orbital projection: 6.40922
largest spin-up occupation, spin-split SAD: 1.63127
full CI energy: -2929.418 eV = -107.654122 hartree
RHF energy: -2925.129 eV
spin-averaged SAD energy: -2927.943 eV = -107.599932 hartree
spin-split SAD energy: -2957.469 eV = -108.684974 hartree
spin-averaged parts (eV): atoms -2889.045,
  electrostatic -14.595, cross exchange -24.303
spin-split parts (eV): atoms -2923.537,
  electrostatic -14.595, cross exchange -19.336
energies relative to full CI (eV):
  RHF: 4.289
  spin-averaged SAD: 1.475
  spin-split SAD: -28.051
  first diagonalized guess: 4.292
  legal non-idempotent matrix: 96.637
  determinant reached from it: 59.636
occupation transfers to reach the determinant: 6
scan: R (angstrom), largest occupation (electrons),
  then averaged SAD, split SAD, RHF minus full CI (eV)
  0.80 3.51569 -60.712 -86.089 2.327
  1.10 3.11966 1.475 -28.051 4.289
  1.50 2.59908 27.841 -4.957 8.413
OK
```
